# Aluminium Acceptor Holes in HfO2: Semilocal Spreading and Hybrid Localization

## Choosing the functional before relaxing the acceptor

Before computing the level of an aluminium acceptor in hafnia, one must decide which functional will relax its neutral state. Aluminium on a hafnium site brings one valence electron fewer than hafnium, so the neutral acceptor carries one hole, in 2p states of nearby oxygens. A semilocal functional tends to share this hole among several oxygens and to leave the ions nearly symmetric. A hybrid with a suitable fraction $\alpha$ of exact exchange can put it on one oxygen, with a distortion around that atom. The two answers differ in energy, geometry and the meaning of the defect level.

The reason is a competition between three energies. Hopping favours a spread hole. Lattice relaxation favours a concentrated one. The approximate functional adds a third, spurious term, whose sign depends on $\alpha$. Semilocal functionals give it the sign that favours spreading; too much exact exchange gives it the opposite sign. Tuning removes it, and the first two terms then decide. A hybrid is therefore no guarantee of localization.

## The spurious term

Let $E(q)$ be the energy of an isolated fragment from which an average charge of $q$ electrons has been removed, $0\le q\le1$. Take $M$ distant identical fragments with one hole among them. The exact energy is $(M-1)E(0)+E(1)$, whether the hole sits on one fragment or is shared in a superposition. In the equally shared state each fragment has $q=1/M$, so

$$M E(1/M)=(M-1)E(0)+E(1).$$

Division by $M$ shows that these points lie on the straight line between $E(0)$ and $E(1)$. An approximate functional departs from the line. With constant curvature $K=d^2E/dq^2$ and the end points kept,

$$E(q)=(1-q)E(0)+qE(1)+\frac K2 q(q-1).$$

In the crystal the hole is a whole one, but its orbital has amplitudes $c_i$ on the oxygens and weights $n_i=c_i^2$, with $\sum_i n_i=1$. The weights play the part of $q$. Summed over equivalent sites, the linear terms are constant, and what remains is

$$E_{\rm sp}=\frac K2\left(\sum_i n_i^2-1\right).$$

One site gives zero; $M$ equal shares give $-(K/2)(1-1/M)$. Positive curvature thus rewards spreading.

To see where $K$ comes from, remove charge $q$ from an orbital $\phi$ while all orbitals stay frozen. The density changes by $-q|\phi|^2$, and the second derivative of the Hartree energy is the self-repulsion

$$J=e^2\iint\frac{|\phi(\mathbf r)|^2|\phi(\mathbf r')|^2}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

Exact exchange is $-\frac12e^2\iint|\gamma_\sigma(\mathbf r,\mathbf r')|^2/|\mathbf r-\mathbf r'|$, summed over spin $\sigma$. The density matrix $\gamma_\sigma$ of the hole's spin changes by $-q\phi(\mathbf r)\phi^*(\mathbf r')$, so the second derivative is $-J$ and the self-repulsion cancels. Semilocal exchange supplies another value, $-X$. In the local-density form $-C\int\rho_\sigma^{4/3}$, for instance, two derivatives give $X=\frac49C\int\rho_\sigma^{-2/3}|\phi|^4$, which has no reason to equal $J$. Mixing the two exchange energies gives

$$J-\alpha J-(1-\alpha)X=(1-\alpha)A,\qquad A=J-X,$$

apart from the curvature of the correlation energy.

The other electrons then relax. Describe their response by a coordinate $u$ with energy $gqu+\frac12\kappa u^2$. Its minimum is at $u=-gq/\kappa$, with energy $-g^2q^2/(2\kappa)$. Relaxation therefore lowers the curvature by $R=g^2/\kappa>0$:

$$K(\alpha)\simeq(1-\alpha)A-R.$$

This is linear in $\alpha$ if $R$ does not depend on $\alpha$, which is an approximation.

**A molecular test.** The NO molecule has a single electron in an antibonding orbital made of 2p functions, and a fraction of it can be removed. The calculations used the 6-31G basis and a fixed bond length of 1.15 Å; curvatures come from the energies at $q=0$, $\frac12$ and 1. With PBE the curvature is 14.01 eV for frozen orbitals and 11.71 eV after relaxation. With full exact exchange and PBE correlation the values are 0.13 and −1.98 eV. The small frozen remainder belongs to correlation, since the Hartree and exchange parts cancel. Relaxation makes the total negative.

Linear interpolation between the relaxed values puts zero curvature at

$$\alpha=\frac{11.71}{11.71+1.98}=0.855.$$

A new self-consistent calculation there gave −0.12 eV, about 1% of the 13.69 eV span. The quadratic law was tested too: PBE puts one hole shared by four distant NO molecules 4.38 eV below the same hole on one molecule, while the law gives $-3K/8=-4.39$ eV. The exact difference is zero. These numbers illustrate the signs and the mechanism for one molecule. They are not converged in the basis: with cc-pVTZ the relaxed curvatures become 11.20 and −2.54 eV, the frozen PBE value 13.73 eV, and the interpolated fraction 0.815. They are not parameters for hafnia.

## Why the oxide needs a smaller exchange fraction

In a solid the surrounding electrons also respond. Two changes are needed.

First, parts of the hole on different oxygens repel each other. If this repulsion has the same strength $V$ for every pair, then $1=(\sum_i n_i)^2$ gives

$$V\sum_{i<j}n_in_j=\frac V2\left(1-\sum_i n_i^2\right).$$

Exact exchange cancels the fraction $\alpha$ of this repulsion, as it does on a single site, so the factor $1-\alpha$ remains and $V$ is subtracted from $A$. From here on, $A$ means this net, unscreened curvature.

Second, a medium with electronic dielectric constant $\varepsilon$ reduces a charge's electrostatic self-energy by roughly the factor $1/\varepsilon$. Treating $A$ as such an energy gives $R\simeq A(1-1/\varepsilon)$, hence

$$K(\alpha)\simeq(1-\alpha)A-A\left(1-\frac1\varepsilon\right)=A\left(\frac1\varepsilon-\alpha\right).$$

In this estimate the curvature vanishes at $\alpha^*=1/\varepsilon$. It neglects the short range of the hole, correlation, and the dependence of screening on $\alpha$. It also screens $A$ as a whole, although the part $-X$ is not an electrostatic energy. If only the electrostatic part is screened and $X>0$, $R$ is larger and $\alpha^*$ smaller. It is a starting value for tuning, not a substitute for it.

## Why lattice relaxation must be kept

Let the ions around oxygen $i$ have a distortion $x_i$ with energy $\frac12\kappa_Lx_i^2-Fn_ix_i$. Minimization gives $x_i=Fn_i/\kappa_L$ and the energy $-\frac12\lambda n_i^2$, with $\lambda=F^2/\kappa_L$. This has the same form as the electronic relaxation term $-\frac12Rn_i^2$. Yet the first is physical, and the second, taken alone, is an error. The difference is speed.

Consider a hole on two sites with hopping $t$. Each site has a polarization mode of quantum $\hbar\omega$, coupled through $g_p n_i(b_i+b_i^\dagger)$. If the mode sees only the average weight, its mean displacement $\beta$ has energy $\hbar\omega\beta^2+2g_pn_i\beta$. The minimum is $-g_p^2n_i^2/\hbar\omega$, so $R=2g_p^2/\hbar\omega$. This is the mean-field result, and it rewards concentration.

A fast mode instead follows the hole. Whichever site is occupied, the polarization energy is $-R/2$, a constant. When the hole hops, one mode must relax and the other must displace. Each overlap is $\exp[-\frac12(g_p/\hbar\omega)^2]$, and their product reduces the hopping to

$$t_{\rm eff}=t\,e^{-(g_p/\hbar\omega)^2}=t\,e^{-R/(2\hbar\omega)}.$$

For $t=0.2$ eV, $R=9$ eV and $\hbar\omega=15$ eV, this gives a splitting $2t_{\rm eff}=0.296$ eV between the two lowest states, and exact diagonalization gives the same. The hole remains shared. Mean field puts 0.9995 of it on one site, at −4.504 eV instead of the exact −4.649 eV. The false localization comes from letting fast electrons respond to an average charge. At the tuned $\alpha$, residual self-repulsion removes the false localization, although the hopping keeps its bare value $t$ instead of $t_{\rm eff}$.

Ions are slow. With $\lambda=2$ eV in place of $R$ and a quantum of 0.05 eV, the splitting is no more than about $4\times10^{-9}$ eV. A minute difference between the sites then localizes the ground state on one of them. The exact energy, −1.0205 eV without the zero-point constant, is close to the classical-lattice value of −1.0200 eV. The term $-\frac12\lambda\sum_i n_i^2$ therefore belongs in the energy.

## When the hole localizes

Take $N$ equivalent oxygens, one 2p orbital on each, and the same hopping $t>0$ between every pair. Dropping constants and writing $\Lambda=\lambda-K$,

$$E=-t\sum_{i\ne j}c_ic_j-\frac\Lambda2\sum_i c_i^4
=-t(S^2-1)-\frac\Lambda2\sum_i c_i^4,\quad S=\sum_i c_i.$$

The uniform state, $c_i=1/\sqrt N$, has $E_u=-(N-1)t-\Lambda/(2N)$. Therefore

$$E-E_u=t(N-S^2)-\frac{\Lambda}{2N}\left(N\sum_i c_i^4-1\right).$$

Since $\sum_i c_i^2=1$, the brackets are sums over pairs: $N-S^2=\sum_{i<j}(c_i-c_j)^2$ and $N\sum_i c_i^4-1=\sum_{i<j}(c_i^2-c_j^2)^2$. Factoring the second gives

$$E-E_u=\sum_{i<j}(c_i-c_j)^2\left[t-\frac{\Lambda}{2N}(c_i+c_j)^2\right].$$

If $\Lambda\le0$, no term is negative and the uniform state is lowest. For $\Lambda>0$, amplitudes can be taken as nonnegative, because replacing $c_i$ by $|c_i|$ cannot raise the energy. With a multiplier $\mu$ for normalization, a minimum obeys

$$\Lambda c_i^3+\mu c_i+tS=0.$$

Zero is not a root, as $S>0$. The cubic has no quadratic term, so its roots add to zero and at most two distinct ones are positive. A nonuniform minimum thus has $k$ amplitudes $a$ and $N-k$ amplitudes $b$, and

$$E-E_u=k(N-k)(a-b)^2\left[t-\frac{\Lambda}{2N}(a+b)^2\right].$$

Under $ka^2+(N-k)b^2=1$, the Cauchy inequality gives

$$(a+b)^2\le\frac1k+\frac1{N-k}=\frac{N}{k(N-k)}.$$

A state of this kind can fall below the uniform one only if $\Lambda>2k(N-k)t$. The smallest such value belongs to one distinct site, $k=1$:

$$\boxed{\Lambda_c=2(N-1)t.}$$

Equality in the Cauchy step requires $a/b=N-1$. Normalization then gives the leading weight $a^2=(N-1)/N$ at the crossing. For two sites this is one half and the change is continuous; for three or more the weight jumps. Numerical minimization for $N=3,4,5$ gave $\Lambda_c/t=4,6,8$ and leading weights 0.667, 0.750 and 0.800, in agreement. This threshold belongs to the hopping sign chosen here, for which the uniform state is the single lowest state of the hopping term. With the opposite sign the hopping energy is $t(S^2-1)$, and all states with $S=0$ are degenerate. For four sites any $\Lambda>0$ then selects a state close to $(3,-1,-1,-1)/\sqrt{12}$, with at least 0.75 of the hole on one oxygen, so no finite threshold remains. Which sign applies depends on the orientation of the 2p orbitals and is not fixed by this model.

Near the uniform state $(c_i+c_j)^2\to4/N$, so it loses local stability at $\Lambda=N^2t/2$. For four sites this is $8t$, above the crossing at $6t$. Between these values a relaxation begun from a symmetric structure can stay in a spread state that is not the lowest.

Inserting the estimate for $K$ into $\lambda-K>\Lambda_c$ gives the exchange fraction above which the hole localizes:

$$\alpha_c=\frac1\varepsilon-\frac{\lambda-2(N-1)t}{A}.$$

It lies below $\alpha^*$ if $\lambda>2(N-1)t$, that is, if the model without the spurious term localizes the hole.

## How large the effect is

Take four near oxygens and the rough values $t=0.2$ eV, $\lambda=2$ eV, $A=12$ eV and $\varepsilon=4$. Then $\Lambda_c=6\times0.2=1.2$ eV, $\alpha^*=0.25$, and

$$\alpha_c=0.25-\frac{2.0-1.2}{12}=0.183.$$

Compare the uniform hole with one wholly on one oxygen, at fixed parameters. The energies of the first minus the second are:

- hopping: $-(4-1)(0.2)=-0.600$ eV;
- lattice: $\frac12(2)(1-\frac14)=+0.750$ eV;
- spurious term at $\alpha=0$, where $K=12/4=3$ eV: $-\frac12(3)(1-\frac14)=-1.125$ eV.

The physical terms add to +0.150 eV and favour one oxygen. The semilocal error turns this into −0.975 eV. It even outweighs the lattice term alone, since $K>\lambda$, so this semilocal model would spread the hole without any hopping.

After optimization at $\alpha=0$ each oxygen holds 0.25 of the hole. At $\alpha=0.25$ one holds 0.95, and the participation number $1/\sum_i n_i^2$ falls from 4.0 to 1.1. The small tail on the other oxygens recovers some hopping energy and increases the advantage over the uniform state from 0.15 to 0.22 eV.

A second case shows the opposite mistake. Raise $t$ to 0.4 eV and hold the other parameters fixed. The threshold becomes 2.4 eV, above $\lambda=2$ eV, and the tuned functional leaves the hole uniform. At $\alpha=0.5$, however, $K=12(0.25-0.5)=-3$ eV and $\Lambda=5$ eV. The hole then collapses, with weight 0.97 on one oxygen. A localized solution is no evidence by itself that the functional is right.

## From the model to hafnia

The four near oxygens resemble the inner shell of a cation in tetragonal HfO2, which has four farther oxygens as well. The orthorhombic ferroelectric phase has seven oxygen neighbours of unequal kinds. An electronic dielectric constant of roughly 4 to 5 is realistic; $t$, $\lambda$ and $A$ are round values chosen for illustration, not fitted to the material. In real hafnia the oxygens near a cation are not all equivalent. Lowering the energy of the hole on one oxygen by 0.2 eV changes the semilocal participation from 4.00 to 3.92 and the tuned leading weight from 0.95 to 0.96. Adding four outer oxygens, where the hole energy is 0.5 eV higher and the hopping is 0.05 eV, gives 4.52 and 0.95. Reversing the hopping sign gives 4.00 and 0.98. The contrast survives these changes. A larger hopping removes it for equivalent oxygens with the original sign, as shown above, but not in general: at $t=0.4$ eV the tuned leading weight is 0.94 with the reversed sign and 0.70 with one oxygen lower by 0.2 eV, while the semilocal weight stays below 0.3.

Temperature adds motion. Between two localized states lies a saddle with two large amplitudes $a$ and two small ones $b$. Put $p=2ab$. Normalization gives $a^2+b^2=\frac12$, so $S^2=2+4p$ and $a^4+b^4=\frac14-\frac12p^2$. At $K=0$,

$$E(p)=-t(1+4p)-\lambda\left(\frac14-\frac{p^2}{2}\right),\qquad p=\frac{4t}{\lambda}=0.4,$$

where the second relation follows from $dE/dp=0$. The saddle energy is −0.86 eV. The localized minimum is at $-0.85-0.224=-1.074$ eV, so the barrier is 0.214 eV. At 300 K, $k_BT=0.0259$ eV. With the lattice frequency $1.2\times10^{13}$ s$^{-1}$ as attempt rate, the classical estimate for a hop to one given neighbour is about $3\times10^9$ per second, or about $10^{10}$ for the three neighbours together. Softer vibrations at the saddle and quantum motion of the ions are left out and would raise the rate, so these figures are only rough. The hole sits mainly on one oxygen at a given moment, while an average over much longer times spreads it over the equivalent sites.

Films may also contain oxygen vacancies. A vacancy can give up two electrons and fill the holes of two aluminium acceptors. For such compensated aluminium there is no hole to localize, and these weights do not apply.

## What to do in a calculation

**Establish that a hole exists.** Fix the charge state, and include nearby vacancies if the film is expected to contain them.

**Tune on the hole state itself.** The derivative of the energy with respect to an orbital's occupation is its eigenvalue $\epsilon$. Removing charge reverses the sign, so $dE/dq=-\epsilon$. For constant curvature,

$$K=\epsilon(q=0)-\epsilon(q=1)=\epsilon_{\rm filled}-\epsilon_{\rm empty}.$$

Use one fixed, distorted geometry in which the state is localized, and compute its level filled and empty. Correct both levels for the finite charged cell where needed. If the filled level is higher, $K>0$ and $\alpha$ should rise; if it is lower, $\alpha$ should fall. Then relax the ions again and repeat. This $K$ is the curvature on one site, before the repulsion $V$ between sites is subtracted. In the dielectric estimate both curvatures vanish at the same $\alpha$, but away from that point the level difference should not be inserted directly in the threshold for $\lambda-K$. A fraction tuned on a molecule should not be carried over: the NO value lies between about 0.81 and 0.86, depending on basis and on how the zero is located, against an estimate of 0.25 for the model oxide.

**Start from several structures.** Displace the ions around each inequivalent oxygen in turn, and also start from a symmetric structure. In the example, the localized state is lowest from $\alpha=0.183$, but the uniform state stays locally stable until $\Lambda=1.6$ eV. That means $K=0.4$ eV and $\alpha=0.25-0.4/12=0.217$. Compare total energies at the same $\alpha$, each with its own relaxed ions, in a cell large enough to hold the spread state.

**Vary $\alpha$ within its uncertainty.** If $\varepsilon$ were 5 instead of 4, the estimated $\alpha^*$ would be 0.20, and keeping $\alpha=0.25$ would leave $K=12(0.20-0.25)=-0.6$ eV. This shifts the uniform-minus-one-site energy by $-\frac38K=+0.23$ eV, more than the 0.15 eV that the physical terms give. In the first example the shift favours the state that is already lowest. With $t=0.4$ eV, however, it raises $\Lambda$ to 2.6 eV, above the threshold of 2.4 eV, and localizes the hole falsely. If the preferred state changes within the plausible range of $\alpha$, the calculation has not settled where the hole resides. The numerical output below gives the main computed values.

## Values computed for the example and the checks

```
NO bond length, 6-31G basis: 1.15 angstrom
NO curvature, PBE: 11.71 eV
NO curvature, full exact exchange + PBE corr.: -1.98 eV
NO frozen-orbital curvature, PBE: 14.01 eV
NO frozen-orbital curvature, full exchange: 0.13 eV
NO interpolated zero-curvature alpha: 0.855
NO recomputed curvature at that alpha: -0.12 eV
PBE: one hole on 4 distant NO minus on 1: -4.38 eV
Quadratic-law value of the same energy: -4.39 eV
N=3: numerical threshold/t 4.000, top weight 0.667
N=4: numerical threshold/t 6.000, top weight 0.750
N=5: numerical threshold/t 8.000, top weight 0.800
Model: N=4, t=0.20 eV, lambda=2.00 eV
Model: A=12.0 eV, eps=4.0, R=9.0 eV
Threshold of lambda-K: 1.20 eV
Localization alpha: 0.183; tuned alpha: 0.250
Spread minus one-site, hopping: -0.600 eV
Spread minus one-site, lattice: 0.750 eV
alpha=0.00: K=3.00, spurious part=-1.125 eV
  spread minus one-site total=-0.975 eV
  top weight=0.250, participation=4.00
  uniform minus optimized energy=0.000 eV
alpha=0.25: K=0.00, spurious part=0.000 eV
  spread minus one-site total=0.150 eV
  top weight=0.952, participation=1.10
  uniform minus optimized energy=0.224 eV
t=0.40 eV: top weight at tuned alpha 0.250
  top weight at alpha=0.50: 0.973
Fast mode 15.0 eV: exact splitting 0.2963 eV
  reduced-hopping formula: 0.2963 eV
  false mean-field top weight: 0.9995
  exact / mean-field energy: -4.6492 / -4.5044 eV
Slow mode 0.05 eV: splitting below 4.0e-09 eV
  exact / classical-lattice energy: -1.0205 / -1.0200 eV
One O lower by 0.20 eV: semilocal participation 3.92
  tuned top weight 0.963
Outer O +0.50 eV, hop 0.05 eV: semilocal participation 4.52
  tuned top weight 0.946
Opposite hopping sign: semilocal participation 4.00
  tuned top weight 0.980
Hop barrier: 0.214 eV; kT at 300 K: 0.0259 eV
Attempt frequency: 1.21e+13 1/s; rough hop rate: 3.0e+09 1/s
```
